**Lattice energy of logarithmic charges from the Dedekind eta function**

For one charge per cell of area $A$ and shape $\tau=x+iy$, with pair energy $-q^2\ln r$ and a uniform background, the energy per charge is $q^2M/2$, where $M=\frac12\ln(A/4\pi^2)-\ln(\sqrt y|\eta(\tau)|^2)$. The program asserts this formula against a smoothly truncated real-space sample and against a Fourier sum; the largest differences are 2.7e-07 and 1.8e-15. It also asserts Kronecker's limit formula against direct sums extrapolated to $s=1$, with a largest error of 1.7e-07. The two bounds used in the proof of the minimum come out as 0.0177 and 0.5133, both below one as required. Free minimisation from five starting shapes ends at the triangular cell each time, within 4.5e-07 in $\tau$. For flux lines with penetration depth 200 nm at 0.5 T, the square cell lies 0.447 meV/nm above the triangular one. Direct sums of the London repulsion change this gap by −0.95 %.

## Check in Python

```python
# RESULT UNDER TEST
# One charge per cell of area A, pair interaction -ln r, uniform background:
#   M = lim_{r->0} [G(r) + ln r] = (1/2) ln(A/4 pi^2) - ln( sqrt(y) |eta(tau)|^2 )
# (energy per charge = q^2 M / 2), and M at fixed A is least for the
# triangular lattice, tau = exp(i pi/3).
# tau = x + i y : cell shape, lattice vectors sqrt(A/y) (n + m tau)
# G             : zero-mean periodic solution of -Laplace G = 2 pi (delta - 1/A)
# E(tau,s)      : sum over (m,n) != (0,0) of y^s / |m tau + n|^(2s)
# Example: flux lines in a superconductor, repulsion 2 eps0 K0(r/lambda).
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import gamma, k0

EULER = np.euler_gamma
TRI = np.exp(1j * np.pi / 3)
SQUARE = 1j


def lattice_lengths(tau, area, radius):
    """Lengths of all nonzero lattice vectors up to the given radius."""
    x, y = tau.real, tau.imag
    scale = np.sqrt(area / y)
    m_max = int(radius / (scale * y)) + 1
    n_max = int(radius / scale + abs(x) * m_max) + 1
    m = np.arange(-m_max, m_max + 1)[:, None]
    n = np.arange(-n_max, n_max + 1)[None, :]
    r2 = scale**2 * ((n + m * x)**2 + (m * y)**2)
    return np.sqrt(r2[(r2 > 0) & (r2 <= radius**2)])


def reciprocal_squares(tau, area, k_max):
    """k^2 of nonzero reciprocal vectors, from the inverted cell matrix."""
    scale = np.sqrt(area / tau.imag)
    cell = scale * np.array([[1.0, 0.0], [tau.real, tau.imag]])
    recip = 2 * np.pi * np.linalg.inv(cell).T
    top = (k_max * np.linalg.norm(cell, axis=1) / (2 * np.pi)).astype(int) + 1
    h = np.arange(-top[0], top[0] + 1)[:, None, None]
    l = np.arange(-top[1], top[1] + 1)[None, :, None]
    k2 = np.sum((h * recip[0] + l * recip[1])**2, axis=-1)
    return k2[(k2 > 0) & (k2 <= k_max**2)]


def smeared_constant(tau, area, width):
    """Like M, but with the interaction multiplied by exp(-k^2 width^2)."""
    k2 = reciprocal_squares(tau, area, 6.2 / width)
    total = 2 * np.pi / area * np.sum(np.exp(-k2 * width**2) / k2)
    return total + np.log(2 * width) - EULER / 2


def m_fourier(tau, area=1.0):
    """M from the Fourier series of G, narrow Gaussian, width removed."""
    width = 0.05 * np.sqrt(area)
    return smeared_constant(tau, area, width) - 2 * np.pi * width**2 / area


def m_real_space(tau, area):
    """M from a large sample of charges and background, smoothly switched off."""
    def sample(size):
        r = lattice_lengths(tau, area, 6.5 * size)
        background = np.pi * size**2 / area * (np.log(size) - EULER / 2)
        return background - np.sum(np.exp(-(r / size)**2) * np.log(r))
    small, large = sample(15 * np.sqrt(area)), sample(30 * np.sqrt(area))
    return (4 * large - small) / 3      # removes the 1/size^2 error


def eta_abs(tau):
    n = np.arange(1, 200)
    q_n = np.exp(2j * np.pi * tau * n)
    return np.exp(-np.pi * tau.imag / 12) * np.prod(np.abs(1 - q_n))


def m_eta(tau, area=1.0):
    return (0.5 * np.log(area / (4 * np.pi**2))
            - np.log(np.sqrt(tau.imag) * eta_abs(tau)**2))


def epstein(tau, s, cut=400.0):
    """E(tau,s), s>1: direct sum with smooth cutoff plus integral for the rest."""
    form = lattice_lengths(tau, 1.0, np.sqrt(2.5 * cut))**2
    near = np.sum(form**(-s) * np.exp(-(form / cut)**4))
    far = -np.pi / 4 * cut**(1 - s) * gamma((1 - s) / 4)
    return near + far


def epstein_finite_part(tau, h=0.005):
    """Constant term of E at s=1, extrapolated from three values with s>1."""
    d = [epstein(tau, 1 + j * h) - np.pi / (j * h) for j in (1, 2, 3)]
    return 3 * d[0] - 3 * d[1] + d[2]


# --- energy formula against two definitions; limit formula; bridge between them
shapes = {"triangular": TRI, "square": SQUARE,
          "rhombic 75 deg": np.exp(1j * np.deg2rad(75)), "rectangular 2:1": 2j}
worst_real = worst_fourier = worst_limit = worst_bridge = 0.0
for tau in list(shapes.values()) + [0.23 + 1.17j, -0.41 + 0.8j]:
    for area in (1.0, 2.7):
        direct = m_real_space(tau, area)
        worst_real = max(worst_real, abs(direct - m_eta(tau, area)))
        worst_fourier = max(worst_fourier,
                            abs(m_fourier(tau, area) - m_eta(tau, area)))
        finite = epstein_finite_part(tau)
        bridge = (0.5 * np.log(area / (4 * np.pi**2)) + finite / (2 * np.pi)
                  + np.log(2) - EULER)
        worst_bridge = max(worst_bridge, abs(bridge - direct))
    limit = 2 * np.pi * (EULER - np.log(2)
                         - np.log(np.sqrt(tau.imag) * eta_abs(tau)**2))
    worst_limit = max(worst_limit, abs(finite - limit))
assert worst_real < 5e-6        # remaining finite-sample error
assert worst_fourier < 1e-10
assert worst_limit < 5e-5       # extrapolation to s=1
assert worst_bridge < 2e-5

# --- invariance under change of basis
for tau in (0.23 + 1.17j, 0.4 + 0.7j):
    assert abs(m_eta(tau) - m_eta(-1 / tau)) < 1e-12
    assert abs(m_eta(tau) - m_eta(tau + 1)) < 1e-12

# --- shear: M falls towards x = 1/2 (slope formula against Fourier definition)
n = np.arange(1, 60)
Y0 = np.sqrt(3) / 2
for y in (Y0, 1.0, 1.4):
    for x in (0.03, 0.15, 0.3, 0.47):
        step = 1e-4
        slope = (m_fourier(x + step + 1j * y)
                 - m_fourier(x - step + 1j * y)) / (2 * step)
        q_n = np.exp(2j * np.pi * (x + 1j * y) * n)
        formula = -4 * np.pi * np.sum(n * q_n.imag / np.abs(1 - q_n)**2)
        assert slope < 0 and abs(slope - formula) < 1e-6
r0 = np.exp(-2 * np.pi * Y0)
rest = np.sum(n[1:]**2 * r0**n[1:] / (1 - r0**n[1:])**2)
shear_bound = rest / (r0 / (1 + r0)**2)
assert shear_bound < 1

# --- stretch along x = 1/2: zero slope at the triangular point, M convex
step = 0.003
slope_tri = (m_fourier(TRI + 1j * step) - m_fourier(TRI - 1j * step)) / (2 * step)
assert abs(slope_tri) < 1e-4
for y in (Y0, 1.0, 1.5, 2.2):
    tau = 0.5 + 1j * y
    curvature = (m_fourier(tau + 1j * step) - 2 * m_fourier(tau)
                 + m_fourier(tau - 1j * step)) / step**2
    w_n = (-np.exp(-2 * np.pi * y))**n
    g_second = -1 / y**2 - 16 * np.pi**2 * np.sum(n**2 * w_n / (1 - w_n)**2)
    assert g_second < 0 and abs(curvature + g_second / 2) < 1e-4
odd = n[::2]
stretch_bound = 16 * np.pi**2 * Y0**2 * np.sum(odd**2 * r0**odd)
assert stretch_bound < 1

# --- square lattice is a saddle
t = 0.01
arc = (m_fourier(1j * np.exp(1j * t)) - 2 * m_fourier(SQUARE)
       + m_fourier(1j * np.exp(-1j * t))) / t**2
stretch = (m_fourier(1j * np.exp(t)) - 2 * m_fourier(SQUARE)
           + m_fourier(1j * np.exp(-t))) / t**2
assert arc < 0 < stretch


# --- free minimisation of the Fourier definition from scattered starts
def reduced(tau):
    for _ in range(100):
        tau = tau - np.round(tau.real)
        if abs(tau) >= 1 - 1e-12:
            break
        tau = -1 / tau
    return abs(tau.real) + 1j * tau.imag


worst_shape = 0.0
for start in ((0.05, 0.5), (0.3, -0.5), (-0.2, 0.1), (0.45, 0.7), (-0.4, -0.3)):
    best = minimize(lambda p: m_fourier(p[0] + 1j * np.exp(p[1])), start,
                    method="Nelder-Mead", options={"xatol": 1e-6, "fatol": 1e-13})
    found = reduced(best.x[0] + 1j * np.exp(best.x[1]))
    worst_shape = max(worst_shape, abs(found - TRI))
assert worst_shape < 1e-4

# --- worked example: flux lines, lengths in nm, rough low-temperature values for 2H-NbSe2; 4.2 K sets kT only
field, depth, core, temperature = 0.5, 200.0, 8.0, 4.2   # T, nm, nm, K
critical_current = 1e3                                    # A/cm^2
flux = const.h / (2 * const.e)
area = flux / field * 1e18
eps0_si = flux**2 / (4 * np.pi * const.mu_0 * (depth * 1e-9)**2)
to_mev_nm = 1e3 / const.e * 1e-9                          # J/m -> meV/nm
eps0 = eps0_si * to_mev_nm
uniform = 2 * np.pi * depth**2 / area * eps0              # k = 0 term
magnetic = field**2 / (2 * const.mu_0) * area * 1e-18 * to_mev_nm
assert abs(uniform / magnetic - 1) < 1e-10

london = {}
for name in ("triangular", "square"):
    tau = shapes[name]
    london[name] = np.sum(k0(lattice_lengths(tau, area, 25 * depth) / depth))
    quartic = (area / (4 * np.pi**2))**2 * epstein(tau, 2.0)
    predicted = (2 * np.pi * depth**2 / area + m_eta(tau, area)
                 - np.log(2 * depth) + EULER
                 - 2 * np.pi / (area * depth**2) * quartic)
    assert abs(london[name] - predicted) < 2e-5   # next order in (spacing/depth)^2
gap = m_eta(SQUARE) - m_eta(TRI)
gap_london = london["square"] - london["triangular"]
assert gap_london > 0
core_shift = smeared_constant(TRI, area, core) - m_eta(TRI, area)
assert abs(core_shift - 2 * np.pi * core**2 / area) < 1e-6
gap_core = (smeared_constant(SQUARE, area, core)
            - smeared_constant(TRI, area, core))
assert abs(gap_core / gap - 1) < 1e-3
upper_field = flux / (2 * np.pi * (core * 1e-9)**2)
pinning = critical_current * 1e4 * flux * core * 1e-9 * to_mev_nm
thermal = const.k * temperature / const.e * 1e3

print(f"largest |M(real-space sample) - M(eta)|: {worst_real:.1e}")
print(f"largest |M(Fourier series) - M(eta)|: {worst_fourier:.1e}")
print(f"largest error of limit formula at s=1: {worst_limit:.1e}")
print(f"largest error of zeta-sum bridge for M: {worst_bridge:.1e}")
print(f"r = exp(-pi sqrt 3): {r0:.6f}")
print(f"shear bound, rest/first term (must be < 1): {shear_bound:.4f}")
print(f"stretch bound (must be < 1): {stretch_bound:.4f}")
print(f"square: curvature of M along |tau|=1: {arc:.4f}")
print(f"square: curvature of M in ln y: {stretch:.4f}")
print(f"free minimisation, largest |tau - exp(i pi/3)|: {worst_shape:.1e}")
for name, tau in shapes.items():
    print(f"{name}: |eta| = {eta_abs(tau):.6f}, "
          f"y|eta|^4 = {tau.imag * eta_abs(tau)**4:.6f}, "
          f"M(A=1) = {m_eta(tau):.6f}")
print(f"triangular, energy/q^2 per charge at A=1: {m_eta(TRI) / 2:.6f}")
print(f"triangular, energy/q^2 per charge at A=pi: {m_eta(TRI, np.pi) / 2:.6f}")
print(f"field: {field} T; penetration depth: {depth:.0f} nm")
print(f"coherence length: {core:.0f} nm; temperature: {temperature} K")
print(f"critical current density: {critical_current:.0f} A/cm^2")
print(f"area per flux line: {area:.1f} nm^2")
print(f"triangular spacing: {np.sqrt(area / Y0):.2f} nm")
print(f"line energy scale eps0: {eps0:.3f} meV/nm")
print(f"uniform (k=0) magnetic energy: {uniform:.2f} meV/nm")
for name, tau in shapes.items():
    excess = m_eta(tau) - m_eta(TRI)
    print(f"{name}: excess M = {excess:.6f}, "
          f"excess energy = {eps0 * excess:.4f} meV/nm")
print(f"direct K0 sum, triangular: {london['triangular']:.6f}")
print(f"direct K0 sum, square: {london['square']:.6f}")
print(f"gap change from finite depth: {100 * (gap_london / gap - 1):.2f} %")
print(f"shift of M from Gaussian factor, triangular: {core_shift:.5f}")
print(f"gap change from Gaussian factor: {100 * (gap_core / gap - 1):.1e} %")
print(f"upper critical field from core: {upper_field:.2f} T")
print(f"reduced field B/Bc2: {100 * field / upper_field:.1f} %")
print(f"pinning energy: {pinning:.5f} meV/nm")
print(f"pinning energy / square-triangular gap: {pinning / (eps0 * gap):.5f}")
print(f"thermal energy kT: {thermal:.4f} meV")
print(f"line length with gap = kT: {thermal / (eps0 * gap):.3f} nm")
print("tests ok")
```

It prints:

```
largest |M(real-space sample) - M(eta)|: 2.7e-07
largest |M(Fourier series) - M(eta)|: 1.8e-15
largest error of limit formula at s=1: 1.7e-07
largest error of zeta-sum bridge for M: 3.0e-07
r = exp(-pi sqrt 3): 0.004333
shear bound, rest/first term (must be < 1): 0.0177
stretch bound (must be < 1): 0.5133
square: curvature of M along |tau|=1: -0.1491
square: curvature of M in ln y: 0.6491
free minimisation, largest |tau - exp(i pi/3)|: 4.5e-07
triangular: |eta| = 0.800579, y|eta|^4 = 0.355753, M(A=1) = -1.321117
square: |eta| = 0.768225, y|eta|^4 = 0.348301, M(A=1) = -1.310533
rhombic 75 deg: |eta| = 0.776668, y|eta|^4 = 0.351467, M(A=1) = -1.315058
rectangular 2:1: |eta| = 0.592383, y|eta|^4 = 0.246286, M(A=1) = -1.137246
triangular, energy/q^2 per charge at A=1: -0.660559
triangular, energy/q^2 per charge at A=pi: -0.374376
field: 0.5 T; penetration depth: 200 nm
coherence length: 8 nm; temperature: 4.2 K
critical current density: 1000 A/cm^2
area per flux line: 4135.7 nm^2
triangular spacing: 69.10 nm
line energy scale eps0: 42.251 meV/nm
uniform (k=0) magnetic energy: 2567.65 meV/nm
triangular: excess M = 0.000000, excess energy = 0.0000 meV/nm
square: excess M = 0.010585, excess energy = 0.4472 meV/nm
rhombic 75 deg: excess M = 0.006060, excess energy = 0.2560 meV/nm
rectangular 2:1: excess M = 0.183871, excess energy = 7.7688 meV/nm
direct K0 sum, triangular: 58.196628
direct K0 sum, square: 58.207111
gap change from finite depth: -0.95 %
shift of M from Gaussian factor, triangular: 0.09723
gap change from Gaussian factor: -9.5e-05 %
upper critical field from core: 5.14 T
reduced field B/Bc2: 9.7 %
pinning energy: 0.00103 meV/nm
pinning energy / square-triangular gap: 0.00231
thermal energy kT: 0.3619 meV
line length with gap = kT: 0.809 nm
tests ok
```
